**Alternating linewidths for two equivalent $^{14}$N nuclei**

When two hyperfine couplings are modulated in opposite phase, components with equal nuclear projections $m_1=m_2$ stay sharp, while in fast two-site exchange the others gain the half-width $(m_1-m_2)^2\delta^2/(2\kappa)$. Here $\delta$ is half the difference between the two couplings, and $\kappa=k/\gamma$ is the jump rate $k$ in field units. The program asserts that the closed phase average agrees with randomly sampled jump histories, and that the line shape agrees with numerical Fourier integrals and conserves area. It also asserts the broadening laws for opposite-phase, equal-phase and independent modulation, using eigenvalues of the jump equations. Further assertions cover the slow and fast widths, the merging condition, the nine-line and five-line limits, and the height ratios and the $|M|=1$ derivative ratio at $k=10^9$ s$^{-1}$. The output follows the model spectrum from nine maxima at $10^6$ s$^{-1}$ to five at $10^{11}$ s$^{-1}$, where the heights are close to $1:2:3:2:1$. A calculation with the full scalar coupling puts the largest error of the secular spectrum at about 10 % of its maximum at 340 mT and 1 % at 3400 mT, for $k=3\times10^8$ s$^{-1}$.

## Program and output

```python
"""Alternating linewidths in the EPR spectrum of two equivalent 14N nuclei.

Result under test: if two couplings are modulated in opposite phase,
a1 = mean + d(t), a2 = mean - d(t), a component (m1, m2) is modulated by
d(t)*(m1 - m2). Equal projections stay sharp. For jumps between two equally
populated forms, at rate k each way, the other components follow
  I(x) = Re[(p + 2 kappa)/(p (p + 2 kappa) + D^2)]/pi,  p = R + i x,
with D = d*|m1 - m2|, kappa = k/gamma, R = intrinsic half-width (HWHM).
Fields, couplings and widths are in mT; time is in 1/mT (gamma times time).
"""
import numpy as np
from scipy import constants
from scipy.integrate import simpson
from scipy.optimize import brentq, minimize_scalar

g_factor = abs(constants.physical_constants["electron g factor"][0])
bohr_magneton = constants.physical_constants["Bohr magneton"][0]
gamma = g_factor * bohr_magneton / constants.hbar * 1e-3   # rad/s per mT

a_large, a_small, R = 1.1, 0.4, 0.02
a_mean = (a_large + a_small) / 2
d = (a_large - a_small) / 2
projections = [(m1, m2) for m1 in (1, 0, -1) for m2 in (1, 0, -1)]


def component(x, half, kappa, width=R):
    p = width + 1j * x
    return np.real((p + 2 * kappa) / (p * (p + 2 * kappa) + half**2)) / np.pi


def spectrum(x, kappa):
    return sum(component(x - a_mean * (m1 + m2), d * abs(m1 - m2), kappa)
               for m1, m2 in projections)


def phase_average(t, half, kappa):
    q = np.sqrt(kappa**2 - half**2 + 0j)
    return np.real(((kappa + q) * np.exp((-kappa + q) * t)
                    - (kappa - q) * np.exp((-kappa - q) * t)) / (2 * q))


# Phase average: closed form against explicit random jump histories.
rng = np.random.default_rng(7)


def sampled_average(t, half, kappa, paths=200000):
    jumps = rng.poisson(kappa * t, paths)
    total = 0.0
    for count in np.unique(jumps):
        size = int(np.sum(jumps == count))
        times = np.sort(rng.random((size, count)), axis=1) * t
        edges = np.hstack([np.zeros((size, 1)), times, np.full((size, 1), t)])
        signs = (-1.0) ** np.arange(count + 1)
        total += np.cos(half * (np.diff(edges, axis=1) @ signs)).sum()
    return total / paths


path_error = 0.0
for ratio in (0.3, 3.0):
    for scaled_time in (2.0, 5.0):
        t_now = scaled_time / d
        path_error = max(path_error, abs(
            sampled_average(t_now, d, ratio * d)
            - phase_average(t_now, d, ratio * d)))
assert path_error < 0.008   # about five standard errors of the sampling

# Line shape: closed form against the numerical Fourier integral.
t = np.linspace(0, 1000, 200001)
fourier_error = 0.0
for half, kappa in ((d, 0.1), (d, 1.7), (2 * d, 0.34), (0.0, 0.34)):
    decay = np.exp(-R * t) * phase_average(t, half, kappa)
    for x in (0.0, 0.2, 0.5):
        integral = simpson(decay * np.cos(x * t), x=t) / np.pi
        fourier_error = max(fourier_error,
                            abs(integral - component(x, half, kappa)))
assert fourier_error < 1e-5

# Exchange redistributes absorption but conserves its area.
wide = np.linspace(-200, 200, 200001)
area = simpson(component(wide, d, 0.34), x=wide)
assert abs(area - 1) < 1e-3   # the cut-off tails hold less than 1e-4

# The correlation of the two modulations decides which components broaden.
kappa_test = 20.0
flip = kappa_test * np.array([[-1.0, 1.0], [1.0, -1.0]])
one = np.eye(2)
independent = np.kron(flip, one) + np.kron(one, flip)
models = [
    (flip, [(1, -1), (-1, 1)], lambda m, n: (m - n)**2),
    (flip, [(1, 1), (-1, -1)], lambda m, n: (m + n)**2),
    (independent, [(1, 1), (1, -1), (-1, 1), (-1, -1)],
     lambda m, n: m**2 + n**2)]
unit_width = d**2 / (2 * kappa_test)
for generator, states, law in models:
    for m1, m2 in projections:
        offsets = [d * (s1 * m1 + s2 * m2) for s1, s2 in states]
        rates = np.linalg.eigvals(generator + 1j * np.diag(offsets))
        extra = np.min(-rates.real)
        expected = law(m1, m2) * unit_width
        assert abs(extra - expected) < 1e-3 * expected + 1e-10


# Widths measured on the line shape in the two limits.
def measured_half_width(half, kappa, guess, span, reach):
    peak = minimize_scalar(lambda x: -component(x, half, kappa),
                           bounds=(guess - span, guess + span),
                           method="bounded", options={"xatol": 1e-10}).x
    level = component(peak, half, kappa) / 2
    difference = lambda x: component(x, half, kappa) - level
    return (brentq(difference, peak, peak + reach)
            - brentq(difference, peak - reach, peak)) / 2


kappa_slow = 1e6 / gamma
slow_width = measured_half_width(d, kappa_slow, d, 0.01, 0.3)
assert abs(slow_width - R - kappa_slow) < 0.05 * kappa_slow
for difference_m in (1, 2):
    half = d * difference_m
    kappa = 50 * half
    extra = measured_half_width(half, kappa, 0.0, 0.01, 0.3) - R
    assert abs(extra / (half**2 / (2 * kappa)) - 1) < 2e-3


# Merging of the two maxima: zero curvature at the centre.
def merging_kappa(half, width):
    h = 1e-3 * half
    curvature = lambda kappa: (component(h, half, kappa, width)
                               - component(0.0, half, kappa, width))
    return brentq(curvature, 0.3 * half, 1.5 * half)


for half in (d, 2 * d):
    assert abs(merging_kappa(half, 0.0) * np.sqrt(2) / half - 1) < 1e-4

# Whole spectrum of two 14N.
grid = np.linspace(-2.2, 2.2, 8801)


def maxima(kappa):
    s = spectrum(grid, kappa)
    return grid[1:-1][(s[1:-1] > s[:-2]) & (s[1:-1] >= s[2:])]


slow_lines = np.sort([a_large * m1 + a_small * m2 for m1, m2 in projections])
found_slow = maxima(kappa_slow)
assert len(found_slow) == 9
assert np.max(np.abs(found_slow - slow_lines)) < 0.002
found_fast = maxima(1e11 / gamma)
assert len(found_fast) == 5
assert np.max(np.abs(found_fast - a_mean * np.arange(-2, 3))) < 0.002


def heights(kappa):
    values = np.array([spectrum(a_mean * M, kappa) for M in (2, 1, 0)])
    return values / values[0]


def derivative_amplitudes(kappa):
    slope = np.gradient(spectrum(grid, kappa), grid)
    values = []
    for M in (2, 1, 0):
        part = slope[np.abs(grid - M * a_mean) < 0.3]
        values.append(part.max() - part.min())
    return np.array(values) / values[0]


kappa_alt = 1e9 / gamma
w_alt = d**2 / (2 * kappa_alt * R)
height_law = np.array([1, 2 / (1 + w_alt), 1 + 2 / (1 + 4 * w_alt)])
# Overlap of neighbouring tails is below the tolerance used here.
assert np.max(np.abs(heights(kappa_alt) / height_law - 1)) < 0.02
derivative_law = 2 / (1 + w_alt)**2
assert abs(derivative_amplitudes(kappa_alt)[1] / derivative_law - 1) < 0.02

# Full scalar coupling S.I with jumps, including all nonsecular terms.
sz = np.diag([0.5, -0.5])
sp = np.array([[0.0, 1.0], [0.0, 0.0]])
iz = np.diag([1.0, 0.0, -1.0])
ip = np.sqrt(2) * np.diag([1.0, 1.0], 1)
e3 = np.eye(3)


def triple(a, b, c):
    return np.kron(a, np.kron(b, c))


Sz, Sp = triple(sz, e3, e3), triple(sp, e3, e3)
I1z, I1p = triple(one, iz, e3), triple(one, ip, e3)
I2z, I2p = triple(one, e3, iz), triple(one, e3, ip)
scalar1 = Sz @ I1z + (Sp @ I1p.T + Sp.T @ I1p) / 2
scalar2 = Sz @ I2z + (Sp @ I2p.T + Sp.T @ I2p) / 2
total_z = np.diag(Sz + I1z + I2z)
# Only coherences that raise the total projection by one are excited.
keep = np.flatnonzero(np.isclose(np.subtract.outer(total_z, total_z), 1))
start = Sp.reshape(-1)[keep]


def full_spectrum(x_values, field, kappa):
    n = len(keep)
    generator = np.zeros((2 * n, 2 * n), complex)
    for site, (a1, a2) in enumerate(((a_large, a_small),
                                     (a_small, a_large))):
        H = field * Sz + a1 * scalar1 + a2 * scalar2
        L = -1j * (np.kron(H, np.eye(18)) - np.kron(np.eye(18), H.T))
        block = slice(site * n, (site + 1) * n)
        generator[block, block] = L[np.ix_(keep, keep)]
    generator += np.kron(kappa * np.array([[-1, 1], [1, -1]]), np.eye(n))
    vector = np.concatenate([start, start])
    identity = np.eye(2 * n)
    result = []
    for x in x_values:
        matrix = (R - 1j * (field + x)) * identity - generator
        result.append(np.real(vector @ np.linalg.solve(matrix, vector / 2)))
    return np.array(result) / np.pi


kappa_full = 3e8 / gamma
coarse = np.linspace(-1.9, 1.9, 381)
secular = spectrum(coarse, kappa_full)
secular_error = {}
for field in (340.0, 3400.0):
    full = full_spectrum(coarse, field, kappa_full)
    secular_error[field] = np.max(np.abs(full - secular)) / secular.max()
assert secular_error[3400.0] < 0.04
assert secular_error[3400.0] < 0.2 * secular_error[340.0]

print(f"g factor: {g_factor:.6f}")
print(f"gamma: {gamma:.5e} rad/s per mT")
print(f"couplings a_L, a_S: {a_large:.2f}, {a_small:.2f} mT")
print(f"mean coupling, half-difference d: {a_mean:.3f}, {d:.3f} mT")
print(f"intrinsic half-width R: {R:.3f} mT")
print("slow-exchange positions (mT):",
      " ".join(f"{v:.2f}" for v in slow_lines))
print(f"d as a rate, gamma*d: {gamma * d:.3e} 1/s")
for difference_m in (1, 2):
    half = difference_m * d
    print(f"|m1-m2|={difference_m}: merging rate, R=0: "
          f"{gamma * half / np.sqrt(2):.3e} 1/s")
    print(f"|m1-m2|={difference_m}: merging rate, actual R: "
          f"{gamma * merging_kappa(half, R):.3e} 1/s")
print(f"half-width measured at k=1e6 1/s: {slow_width:.5f} mT")
print(f"R + kappa at k=1e6 1/s: {R + kappa_slow:.5f} mT")
print("absorption at mean positions, relative to |M|=2:")
for k in (1e6, 1e7, 6e7, 3e8, 1e9, 1e10, 1e11):
    kappa = k / gamma
    h = heights(kappa)
    print(f"k={k:.0e} 1/s: kappa={kappa:.5g} mT, maxima={len(maxima(kappa))}"
          f", |M|=1: {h[1]:.3f}, M=0: {h[2]:.3f}")
print("fast-exchange law and derivative amplitudes (relative to |M|=2):")
for k in (3e8, 1e9, 1e10, 1e11):
    kappa = k / gamma
    extra = d**2 / (2 * kappa)
    w = extra / R
    amp = derivative_amplitudes(kappa)
    print(f"k={k:.0e} 1/s: extra width |m1-m2|=1: {extra:.5f} mT, "
          f"|m1-m2|=2: {4 * extra:.5f} mT, w={w:.4f}")
    print(f"  height law |M|=1: {2 / (1 + w):.3f}, "
          f"M=0: {1 + 2 / (1 + 4 * w):.3f}; "
          f"derivative |M|=1: {amp[1]:.3f}, M=0: {amp[2]:.3f}")
extra_alt = d**2 / (2 * kappa_alt)
print(f"extra width at k=1e9 1/s, |m1-m2|=1: "
      f"{extra_alt * gamma / (2 * np.pi) * 1e-6:.4f} MHz")
print(f"rate at which w=1: {gamma * d**2 / (2 * R):.3e} 1/s")
print(f"area of one exchanging component: {area:.5f}")
print(f"largest random-path deviation: {path_error:.5f}")
print(f"largest Fourier-integral deviation: {fourier_error:.1e} 1/mT")
for field, error in secular_error.items():
    print(f"secular error at {field:.0f} mT, k=3e8 1/s: "
          f"{100 * error:.2f} % of maximum")
print("success")
```

Printed output:

```
g factor: 2.002319
gamma: 1.76086e+08 rad/s per mT
couplings a_L, a_S: 1.10, 0.40 mT
mean coupling, half-difference d: 0.750, 0.350 mT
intrinsic half-width R: 0.020 mT
slow-exchange positions (mT): -1.50 -1.10 -0.70 -0.40 0.00 0.40 0.70 1.10 1.50
d as a rate, gamma*d: 6.163e+07 1/s
|m1-m2|=1: merging rate, R=0: 4.358e+07 1/s
|m1-m2|=1: merging rate, actual R: 4.225e+07 1/s
|m1-m2|=2: merging rate, R=0: 8.716e+07 1/s
|m1-m2|=2: merging rate, actual R: 8.583e+07 1/s
half-width measured at k=1e6 1/s: 0.02573 mT
R + kappa at k=1e6 1/s: 0.02568 mT
absorption at mean positions, relative to |M|=2:
k=1e+06 1/s: kappa=0.005679 mT, maxima=9, |M|=1: 0.172, M=0: 1.005
k=1e+07 1/s: kappa=0.05679 mT, maxima=9, |M|=1: 0.213, M=0: 1.015
k=6e+07 1/s: kappa=0.34074 mT, maxima=5, |M|=1: 0.254, M=0: 1.060
k=3e+08 1/s: kappa=1.7037 mT, maxima=5, |M|=1: 0.726, M=0: 1.245
k=1e+09 1/s: kappa=5.679 mT, maxima=5, |M|=1: 1.302, M=0: 1.633
k=1e+10 1/s: kappa=56.79 mT, maxima=5, |M|=1: 1.897, M=0: 2.642
k=1e+11 1/s: kappa=567.9 mT, maxima=5, |M|=1: 1.988, M=0: 2.955
fast-exchange law and derivative amplitudes (relative to |M|=2):
k=3e+08 1/s: extra width |m1-m2|=1: 0.03595 mT, |m1-m2|=2: 0.14380 mT, w=1.7975
  height law |M|=1: 0.715, M=0: 1.244; derivative |M|=1: 0.255, M=0: 1.006
k=1e+09 1/s: extra width |m1-m2|=1: 0.01079 mT, |m1-m2|=2: 0.04314 mT, w=0.5393
  height law |M|=1: 1.299, M=0: 1.634; derivative |M|=1: 0.844, M=0: 1.108
k=1e+10 1/s: extra width |m1-m2|=1: 0.00108 mT, |m1-m2|=2: 0.00431 mT, w=0.0539
  height law |M|=1: 1.898, M=0: 2.645; derivative |M|=1: 1.800, M=0: 2.337
k=1e+11 1/s: extra width |m1-m2|=1: 0.00011 mT, |m1-m2|=2: 0.00043 mT, w=0.0054
  height law |M|=1: 1.989, M=0: 2.958; derivative |M|=1: 1.978, M=0: 2.916
extra width at k=1e9 1/s, |m1-m2|=1: 0.3023 MHz
rate at which w=1: 5.393e+08 1/s
area of one exchanging component: 0.99994
largest random-path deviation: 0.00115
largest Fourier-integral deviation: 3.3e-08 1/mT
secular error at 340 mT, k=3e8 1/s: 10.42 % of maximum
secular error at 3400 mT, k=3e8 1/s: 1.04 % of maximum
success
```
